# Remote bands and the conduction-band mass in the Kane model, part 2

We study the conduction-band mass $m_c$ of a zinc-blende crystal (point group $T_d$, local potential) and the remote share $s=2F/R$, where $R=m/m_c$ and $m$ is the free-electron mass. Energies are in eV, lengths in Å, and $C=\hbar^2/2m=3.80998$ eV Å$^2$.

At $\mathbf k=0$ the s-like doublet $S$ lies at $E_c=E_g$. The valence triplet $X_i$ (real orbitals $X,Y,Z$) gives a quartet $\Gamma_8$ at $0$ and a doublet $\Gamma_7$ at $-\Delta$. All other states $r$, at $E_r$, are remote and carry no spin-orbit coupling. Input data, not reference values:

| | $E_g$ | $\Delta$ | $E_P$ | $F$ |
|---|---|---|---|---|
| GaAs | 1.519 | 0.341 | 28.8 | $-1.94$ |
| InAs | 0.417 | 0.39 | 21.5 | $-2.90$ |
| InSb | 0.235 | 0.81 | 23.3 | $-0.23$ |

$$E_P=\frac{2}{m}\,|\langle S|p_z|Z\rangle|^2=\frac{P^2}{C},\qquad F=\frac1m\sum_r\frac{|\langle S|p_z|r\rangle|^2}{E_c-E_r}$$

Part (a) wrote $H(\mathbf k)=H_0+H_1+Ck^2$, with $H_0$ the zone-centre Hamiltonian, $H_1=\frac{\hbar}{m}\mathbf k\cdot\mathbf p$ and $\langle S|H_1|X_j\rangle=iPk_j$. With $E'=E-Ck^2$, and $c$, $o$ labelling $S$ and all other states,

$$E'c=\left[H_{cc}+H_{co}\,(E'-H_{oo})^{-1}H_{oc}\right]c. \tag{1}$$

The valence spin-orbit term is $H_{so}=(\Delta/3)(\Lambda-1)$, with $\Lambda_{ij}=-i\epsilon_{lij}\sigma_l$, Pauli matrices $\sigma_l$, and quartet and doublet projectors $\Pi_{3/2}=(2+\Lambda)/3$, $\Pi_{1/2}=(1-\Lambda)/3$:

$$\sum_{ij}k_ik_j\langle X_i\sigma|\Pi_{3/2}|X_j\sigma'\rangle=\tfrac23k^2\delta_{\sigma\sigma'},\qquad\sum_{ij}k_ik_j\langle X_i\sigma|\Pi_{1/2}|X_j\sigma'\rangle=\tfrac13k^2\delta_{\sigma\sigma'}. \tag{3}$$

The result was

$$R=1+2F+K,\qquad K=\frac{E_PB}{3},\qquad B=\frac2{E_g}+\frac1{E_g+\Delta}.$$

Only triplets transforming like $x,y,z$ couple to $S$; the vectors $w_i$ are the projections of $p_i|S\rangle$ on such a level.

Part (b) showed that remote triplets above $S$ make $F$ negative. One triplet $X'_i$ at $E_c+D$, with $\langle S|H_1|X'_j\rangle=iP'k_j$ and $E_P'=P'^2/C$, gives

$$F=\frac1m\cdot\frac{mE_P'/2}{-D}=-\frac{E_P'}{2D},\qquad 2F=-\frac{E_P'}{D}. \tag{4}$$

For the first conduction triplet, parity forces $E_P'=0$ when the two atoms are equal.

#### (c) The eight-state Hamiltonian and the range of validity

The eight-state Kane Hamiltonian used here keeps the coupling between $S$ and $X_i$ exactly. Of the terms of order $k^2$ that the remote bands produce, it keeps only the one on the conduction state, $2FCk^2$; those in the valence block and those between $S$ and $X_i$ are left out:

$$H_{SS}=E_g+(1+2F)Ck^2,\qquad H_{S,X_j}=iPk_j,\qquad H_{\rm val}=Ck^2+H_{so}.$$

Equation (1) applies with $H_{cc}=E_g+2FCk^2$ and $H_{oo}=H_{so}$. Because $H_{so}=0\cdot\Pi_{3/2}-\Delta\,\Pi_{1/2}$, the resolvent is exactly $\Pi_{3/2}/E'+\Pi_{1/2}/(E'+\Delta)$, and (3) gives

$$E'-E_g-2FCk^2=P^2k^2f(E'),\qquad f(E')=\frac{2}{3E'}+\frac{1}{3(E'+\Delta)}. \tag{5}$$

Multiplying by $E'(E'+\Delta)$, the right side becomes $P^2k^2[\tfrac23(E'+\Delta)+\tfrac13E']$, so

$$E'(E'+\Delta)(E'-E_g-2FCk^2)=P^2k^2\left(E'+\tfrac23\Delta\right).$$

The equation holds for either spin component of $c$, so each of the three roots (conduction, light-hole, split-off) occurs twice. The last two states have $E'=0$. The orbital $S\sigma$ couples only to $\sum_jk_j|X_j\sigma\rangle$; the projections of these two vectors on the quartet span two of its four dimensions, and the two quartet states orthogonal to them do not couple at all. They are the heavy holes. In this model their energy is $E=Ck^2$, which bends upward like that of a free electron; the downward curvature found in a real crystal comes from remote bands left out of $H_{\rm val}$.

For the conduction root put $E'=E_g+\varepsilon$, so that (5) reads $\varepsilon=Ck^2[2F+E_Pf(E_g+\varepsilon)]$. At lowest order $f(E_g)=B/3$ and $\varepsilon=Ck^2(2F+K)=Ck^2(R-1)$, which is the result of part (a). At the next order $f$ changes by $f'(E_g)\,\varepsilon$, with

$$f'(E_g)=-\frac13\left(\frac2{E_g^2}+\frac1{(E_g+\Delta)^2}\right).$$

The ratio $|f'|/f$ is an average of $1/E_g$ and $1/(E_g+\Delta)$ with the positive weights $2/E_g$ and $1/(E_g+\Delta)$, so it lies between these two values. The Kane term is thus reduced, relative to its band-edge value $K$, by a fraction between $\varepsilon/(E_g+\Delta)$ and $\varepsilon/E_g$ at leading order. The parabola holds while the kinetic energy $\hbar^2k^2/2m_c$ is small compared with $E_g$, a range that is narrowest for InSb. Extra terms of order $k^2$ in the valence block, such as those that bend the hole bands down, change the resolvent in (1) at order $k^2$; it stands between two factors of order $k$, so the conduction energy changes only at order $k^4$ and $m_c$ is unaffected.

In this eight-state Hamiltonian the conduction states stay degenerate. A splitting appears when valence and remote states are coupled to each other. Expanding the resolvent in (1) as $\mathcal G+\mathcal GH_1\mathcal G+\dots$, with $\mathcal G=(E_c-H_0)^{-1}$ on the other states, gives the third-order term $H_{co}\mathcal GH_1\mathcal GH_{oc}$. The element $\langle X_m|p_l|X'_j\rangle$ transforms like the product $x_mx_lx_j$, which survives all three $C_2$ rotations only when the three indices differ, and the mirrors and the threefold rotation make the six surviving elements equal. Hence $\langle X_m|H_1|X'_j\rangle=iQ\sum_l|\epsilon_{mjl}|k_l$ with $Q$ real. Inside one triplet such a matrix would be imaginary and symmetric, which a Hermitian matrix cannot be, so there it is zero. On the valence states

$$\mathcal G=\frac{2+\Lambda}{3E_g}+\frac{1-\Lambda}{3(E_g+\Delta)}=\alpha+\beta\Lambda,\qquad\alpha=\frac B3,\qquad\beta=\frac13\left(\frac1{E_g}-\frac1{E_g+\Delta}\right),$$

and on the remote triplet $\mathcal G=-1/D$. Define $q_m=\sum_{jl}|\epsilon_{mjl}|k_jk_l$, that is $\mathbf q=2(k_yk_z,\,k_zk_x,\,k_xk_y)$. The path $S\to X'\to X\to S$ gives

$$T=\sum_{im}(iPk_i)\,\mathcal G_{im}\,(iQ)\left(-\frac1D\right)(-iP')\,q_m=-\frac{iPQP'}{D}\left[\alpha\,\mathbf k\cdot\mathbf q-i\beta\,\boldsymbol\sigma\cdot(\mathbf k\times\mathbf q)\right],$$

because $i\cdot i\cdot(-i)=i$ and $\sum k_i(-i\epsilon_{nim}\sigma_n)q_m=-i\boldsymbol\sigma\cdot(\mathbf k\times\mathbf q)$. The reverse path gives $T^\dagger$. The $\alpha$ term is imaginary and cancels in the sum; the same cancellation removes spin-independent paths between two remote triplets. What remains is

$$T+T^\dagger=-\frac{2PQP'\beta}{D}\,\boldsymbol\sigma\cdot(\mathbf k\times\mathbf q),\qquad(\mathbf k\times\mathbf q)_x=2k_x(k_y^2-k_z^2),$$

with the other components by cyclic permutation. This is the Dresselhaus term. It is cubic in $k$ and traceless, it vanishes for $\Delta=0$, for $P'=0$ and along $[001]$, and it is nonzero along $[110]$. It splits the doublet symmetrically at order $k^3$ and does not alter the mass of either member. The same term can be carried inside eight states. Eliminating $X'$ first gives a real element $\sum_{jl}(iP'k_j)(-1/D)(-iQ|\epsilon_{mjl}|k_l)=-(P'Q/D)\,q_m$ between $S$ and $X_m$, of order $k^2$. This is one of the terms left out of the Hamiltonian above, and its cross term with $iPk_i$ is $T+T^\dagger$.

#### (d) Evaluation

For GaAs, $2/E_g=2/1.519=1.31666$ eV$^{-1}$ and $1/(E_g+\Delta)=1/(1.519+0.341)=0.53763$ eV$^{-1}$, so $B=1.85429$ eV$^{-1}$. With $E_P/3=9.6000$ eV the $\Gamma_8$ term is $9.6\times1.31666=12.640$ and the $\Gamma_7$ term is $9.6\times0.53763=5.161$, which add to $K=17.801$. The remote term is $2F=-3.88$, so $1+2F=-2.88$ and

$$R=17.801-2.88=14.921,\qquad m_c=\frac{m}{14.921}=0.0670\,m=6.105\times10^{-32}\ \text{kg}.$$

For InAs, $2/0.417=4.79616$ and $1/(0.417+0.39)=1.23916$ eV$^{-1}$, so $B=6.03532$ eV$^{-1}$. With $E_P/3=7.1667$ eV the two terms are $34.373$ and $8.881$, and $K=43.253$. Here $2F=-5.80$ and $1+2F=-4.80$, so

$$R=43.253-4.80=38.453,\qquad m_c=0.0260\,m=2.37\times10^{-32}\ \text{kg}.$$

For InSb, $2/0.235=8.51064$ and $1/(0.235+0.81)=0.95694$ eV$^{-1}$, so $B=9.46758$ eV$^{-1}$. With $E_P/3=7.7667$ eV the terms are $66.099$ and $7.432$, and $K=73.53$. Here $2F=-0.46$ and $1+2F=0.54$, so

$$R=73.53+0.54=74.07,\qquad m_c=0.0135\,m=1.23\times10^{-32}\ \text{kg}.$$

| | $\Gamma_8$ term | $\Gamma_7$ term | $2F$ | $R$ | $m_c/m$ |
|---|---|---|---|---|---|
| GaAs | 12.64 | 5.16 | $-3.88$ | 14.92 | 0.0670 |
| InAs | 34.37 | 8.88 | $-5.80$ | 38.45 | 0.0260 |
| InSb | 66.10 | 7.43 | $-0.46$ | 74.07 | 0.0135 |

The data carry two to four figures, so the masses deserve three at most; the extra digits above serve only to keep the arithmetic traceable. The couplings $P=\sqrt{E_PC}$ are $10.5$, $9.05$ and $9.42$ eV Å, close to one another, and the spread of the masses comes mainly from the denominators. The ratio of the $\Gamma_7$ term to the $\Gamma_8$ term is $E_g/[2(E_g+\Delta)]$. It approaches its upper limit $1/2$ when $\Delta\ll E_g$, the side on which GaAs lies, and is small when $\Delta$ is several times $E_g$, as in InSb. The negative values of $1+2F$ for GaAs and InAs are not band-edge inverse masses; the curvature of the conduction band at $\mathbf k=0$ is the sum $R$.

#### (e) The remote share

Without remote bands the inverse mass would be $R_0=1+K=R-2F$, with mass $m_{c0}=m/R_0$. Then

$$\frac{m_c}{m_{c0}}-1=\frac{R_0}{R}-1=\frac{R-2F}{R}-1=-\frac{2F}{R}=-s .$$

The relation is exact, not a linearization: $-s$ is the increase of the mass relative to $m_{c0}$. It needs $R$, not $R_0$, in the denominator of $s$.

For GaAs, $R_0=18.801$, $m_{c0}=0.0532\,m$, and $s=-3.88/14.921=-26.0\,\%$. For InAs, $R_0=44.253$, $m_{c0}=0.0226\,m$, and $s=-5.80/38.453=-15.1\,\%$. For InSb, $R_0=74.53$, $m_{c0}=0.01342\,m$ against $m_c=0.01350\,m$, and $s=-0.46/74.07=-0.6\,\%$. With these data the remote bands make the electron heavier by about a quarter in GaAs, by about a seventh in InAs and by less than one part in a hundred in InSb, each relative to its $F=0$ mass.

Two causes are mixed in this sequence. At fixed $F$ the share falls as the gap closes, since $R\to2E_P/3E_g$ gives $s\to3FE_g/E_P$. But the tabulated $F$ also differs from one material to the next. The second cause is removed by giving all three the GaAs value $F=-1.94$ while keeping their own Kane terms. What remains is the variation of $K$, which depends on the gap and also on $E_P$ and $\Delta$:

$$s_{\rm InAs}=\frac{-3.88}{43.253-2.88}=-9.6\,\%,\qquad s_{\rm InSb}=\frac{-3.88}{73.53-2.88}=-5.5\,\% .$$

| | $m_{c0}/m$ | $s$ | $s$ at $F=-1.94$ |
|---|---|---|---|
| GaAs | 0.0532 | $-26.0\,\%$ | $-26.0\,\%$ |
| InAs | 0.0226 | $-15.1\,\%$ | $-9.6\,\%$ |
| InSb | 0.0134 | $-0.6\,\%$ | $-5.5\,\%$ |

The growth of the Kane term alone takes $|s|$ from $26.0$ to $9.6$ to $5.5\,\%$. To isolate the gap, keep the GaAs values of $E_P$, $\Delta$ and $F$ and change only $E_g$. Then $K=9.6\,(4.796+1/0.758)=58.71$ at the InAs gap and $K=9.6\,(8.511+1/0.576)=98.37$ at the InSb gap, so $|s|=3.88/55.83=7.0\,\%$ and $3.88/95.49=4.1\,\%$. The gap alone would thus lower the share further, and the smaller $E_P$ and larger $\Delta$ of InAs and InSb take back part of that fall. The larger $|F|$ of InAs raises its share above this trend, and the very small share of InSb is a property of its tabulated $F$: its large Kane term, due mainly to the narrow gap, accounts for the fall to $5.5\,\%$, not for the further fall to $0.6\,\%$.

#### (f) How well the share is determined

One mass cannot fix two parameters. When $F$ is chosen so that the formula returns a known $m_c$ for a given $E_P$, it is the remainder $F=(R-1-E_PB/3)/2$. Part (d) is then a decomposition of a mass that was put in, and not a prediction. Since $R$ is linear in both parameters, $\delta R=2\,\delta F+(B/3)\,\delta E_P$ holds for finite changes, and the mass stays fixed when

$$\delta F=-\frac B6\,\delta E_P .$$

The slopes are $-1.85429/6=-0.309$ eV$^{-1}$ for GaAs, $-6.03532/6=-1.006$ eV$^{-1}$ for InAs and $-9.46758/6=-1.578$ eV$^{-1}$ for InSb. A change of $1$ eV in $E_P$ moves $F$ by a modest part of its value in GaAs and by about a third of it in InAs. In InSb it moves $F$ by $1.58$, several times $|F|=0.23$, and a decrease of $E_P$ by $1$ eV makes $F$ positive.

In terms of the share, at fixed $R$,

$$\delta s=\frac{2\,\delta F}{R}=-\frac{B}{3R}\,\delta E_P=-\frac KR\,\frac{\delta E_P}{E_P}.$$

The factor $K/R$ is $17.80/14.92$, $43.25/38.45$ and $73.53/74.07$, near one in each case. An uncertainty of one per cent of $E_P$ therefore becomes about one percentage point in $s$. A change of $3\,\%$ in $E_P$ moves the GaAs share by $3.6$ and the InAs share by $3.4$ percentage points, so both keep their sign, but the InAs share changes by more than a fifth of its value. The InSb share of $-0.6\,\%$ is smaller than the shift caused by one per cent of $E_P$, so neither its size nor its sign can be trusted unless $E_P$ is known better than that. Separating $E_P$ from $F$ needs a second quantity in which they enter differently, for instance the $k^4$ term of part (c), where $E_P$ multiplies $f'(E_g)$. This separation is clean only in the eight-state model: the $k^2$ terms of the valence block and the couplings to remote states also contribute at order $k^4$ and would have to be known separately.

#### (g) Two models in which $F$ is computed

In both models the curvature is obtained numerically. The Hamiltonian is diagonalized at $0$, $k\hat{\mathbf n}$ and $2k\hat{\mathbf n}$ for a small $k$, and $\bar E$ is the mean energy of the conduction doublet, in which the traceless $k^3$ term cancels. Time reversal makes the spectra at $\mathbf k$ and $-\mathbf k$ equal, so $\bar E$ is even in $k$ and $\rho(k)=[\bar E(k)-\bar E(0)]/Ck^2=R+bk^2+O(k^4)$. The Richardson combination $[4\rho(k)-\rho(2k)]/3=[4R+4bk^2-R-4bk^2]/3$ removes the $k^2$ error. The remote term is then read off as $F=(R-R_0)/2$.

The fourteen-state model adds a triplet $X'_i$ with spin to the eight states, sets the explicit $F$ to zero, and uses the couplings $iPk_j$, $iP'k_j$ and $iQ|\epsilon_{mjl}|k_l$ of parts (a) to (c), with $Ck^2$ on the diagonal. The parameters are round model numbers: $E_g=1.5$, $\Delta=0.3$, $E_P=25$, $E_P'=6$, $D=3$ and $E_Q=Q^2/C=15$, all in eV. Equation (4) gives $F=-6/(2\times3)=-1$, and the mass formula gives

$$R=1-2+\frac{25}{3}\left(\frac2{1.5}+\frac1{1.8}\right)=14.74074 .$$

Diagonalization along $[123]$, a direction in which $Q$ is fully active, gives $R=14.74074$ and $F=-1.00000$. The value of $E_Q$ does not appear, as part (c) requires. With real orbitals all three couplings are imaginary. A change of phase of a triplet can move factors of $i$ among them, but it leaves the product around the loop $S\to X'\to X\to S$ unchanged, and that product must be imaginary: a real $P'$ beside imaginary $iP$ and $iQ$ would make it real, let the $\alpha$ term of $T$ survive and produce an energy odd in $\mathbf k$, which time reversal forbids.

The plane-wave model expands $u=\sum_{\mathbf G}c_{\mathbf G}e^{i\mathbf G\cdot\mathbf r}$ over the reciprocal vectors $\mathbf G=(2\pi/a)(n_1,n_2,n_3)$ of the face-centred cubic lattice, with the $n_i$ all even or all odd. Keeping $n^2=n_1^2+n_2^2+n_3^2\le24$ gives 137 plane waves, a set closed under the point group. With the origin at the bond centre and the atoms at $\pm\boldsymbol\tau$, $\boldsymbol\tau=(a/8)(1,1,1)$,

$$H_{\mathbf G\mathbf G'}=C|\mathbf k+\mathbf G|^2\delta_{\mathbf G\mathbf G'}+V(\mathbf G-\mathbf G'),\qquad V(\mathbf G)=V_S(n^2)\cos\mathbf G\cdot\boldsymbol\tau+iV_A(n^2)\sin\mathbf G\cdot\boldsymbol\tau .$$

Here $V_S$ comes from the sum and $V_A$ from the difference of the two atomic potentials. The model stands for no particular material and takes $a=5.6$ Å, $V_S(3)=-0.24$, $V_S(8)=0.02$, $V_S(11)=0.06$, $V_A(3)=0.06$, $V_A(4)=0.05$ Ry, all others zero. Since $C|\mathbf k+\mathbf G|^2=CG^2+2C\,\mathbf k\cdot\mathbf G+Ck^2$, the matrix has exactly the form of part (a) with $\mathbf p=\hbar\mathbf G$, so the derivation holds within the finite basis, whether or not that basis is converged for this potential. The definitions become

$$E_P=4C\sum_{v}|\langle v|G_z|S\rangle|^2,\qquad F=2C\sum_r\frac{|\langle r|G_z|S\rangle|^2}{E_c-E_r},$$

from $2\hbar^2/m=4C$ and $\hbar^2/m=2C$. At $\mathbf k=0$ the levels are, in rising order, a singlet, the valence triplet, the singlet $S$ and the first conduction triplet. The vectors $X_i$ are the normalized projections of $G_i|S\rangle$ on the valence triplet, which are the $w_i$ of part (a), and $H_{so}$ with $\Delta=0.3$ eV is added on them after the basis is doubled by spin.

The zone-centre states give $E_g=1.9429$ eV, $E_P=18.997$ eV and $F=-0.0303$. Then

$$R_0=1+\frac{18.997}{3}\left(\frac{2}{1.9429}+\frac1{1.9429+0.3}\right)=10.342,\qquad R=R_0+2F=10.281 .$$

To more digits the sums give $R_0=10.34161$ and $R=10.28105$. Diagonalizing the full matrix gives $10.28105$ along each of $[001]$, $[110]$ and $[123]$, so the curvature yields $F=(10.28105-10.34161)/2=-0.03028$, the value of the sum. The masses are $m_c=0.0973\,m$ and $m_{c0}=0.0967\,m$, and $s=-0.59\,\%$. The only remote state below $S$ is the singlet, so $F$ is negative as part (b) requires. The splitting of the doublet along $[110]$ is $9.61\times10^{-10}$ eV at $k=0.001$ Å$^{-1}$ and $7.69\times10^{-9}$ eV at $k=0.002$ Å$^{-1}$, a ratio of $8.00=2^3$, the cubic law of part (c).

The computed $|F|$ is far smaller than the tabulated values for GaAs and InAs. The gap $E_g$ does not enter $F$, whose size is set by the couplings and distances of the remote triplets. The first conduction triplet lies only $D=2.4301$ eV above $S$, but its Kane energy is $E_P'=0.0507$ eV, so by (4) it gives $-0.0507/(2\times2.4301)=-0.0104$, which is $34\,\%$ of $F$; the remainder comes from higher triplets. With $V_A=0$ the same calculation gives $E_P'$ of order $10^{-29}$ eV, which is zero to rounding, in accord with the parity argument of part (b). That argument shows that $E_P'$ is produced by $V_A$ alone; it does not predict its value at finite $V_A$, which here is simply the computed number.

The model is local, has no $d$ shells and is fitted to nothing, so it says nothing direct about the true remote sum in GaAs. It does show that a Hamiltonian of zinc-blende symmetry, in this finite basis, can have a remote share below one per cent without a narrow gap. When $F$ is fixed by a known mass, part (f) shows that it moves with $E_P$ along $\delta F=-(B/6)\,\delta E_P$. In that case the shares found in part (e) are properties of the parameter set taken as a whole, and $E_P$ and $F$ from different sets should not be combined.
